**Constant-capacitance transient of a deep level: depletion model and full kinetics**

The program examines $V(t)=V(\infty)-\Delta V e^{-e_nt}$, the reverse bias that holds the depletion width $W$ fixed while a level of density $N_T$ emits electrons at rate $e_n$; $N_s$ is the net fixed charge density with the level full. It marches the depletion model in time, finding the Fermi-level crossing afresh at each step, and asserts an exponential within $10^{-4}$ of the amplitude for $N_T/N_s$ of 0.1, 1, 3 and 10 and for one graded profile. It also asserts that the frozen-trap capacitance per area equals $\varepsilon/W$, where $\varepsilon$ is the permittivity. A second model, with mobile electrons and capture at every depth, must give the tail-corrected amplitude within 1% and the predicted loss after one time constant within 25%. Its largest departure from an exponential is 1.22% of the amplitude at constant capacitance and about 10% at constant voltage, and the program asserts a ratio above three. The constant-voltage width law is asserted within 2% and holds within 0.61%. The field factor for emission is compared with an integral over Airy functions. For the silicon example at 110 K the output gives a time constant of about 41 ms and a depletion-model amplitude of 1.30 V.

## Numerical check

```python
"""Constant-capacitance transient of one deep level in a Schottky diode.

Result under test: with the depletion width W held fixed, the band bending
at the contact follows  U(t) = U(inf) - dU*exp(-e_n t)  in the depletion
approximation for any ratio of trap density to net shallow density, with
dU = kappa*N_T*(x1^2 - xp^2)/2.
Symbols: kappa = q/eps; n_s = net fixed charge density with the level full;
N_T = trap density; x1 = W - lam = place where the level crosses the Fermi
level; xp = inner limit of the filled traps; tau = e_n*t.
Internal units: micrometre, eV (or V), 1/um^3; time in units of 1/e_n.
A second, independent model keeps mobile electrons and capture everywhere.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import airy

# ---------------- inputs (rough typical values and chosen ones) -----------
T = 110.0
eps_r = 11.7
m_long, m_trans, m_cond = 0.92, 0.19, 0.26
E_trap, sigma_cm2, barrier = 0.23, 1e-14, 0.85
N_D, N_T = 400.0, 200.0            # 1/um^3  (1/um^3 = 1e12 cm^-3)
W = 4.0                            # um
gap_si, E_donor, F_break = 1.16, 0.045, 30.0   # eV, eV, V/um
f_test = 1e6                       # Hz

kT = sc.k * T / sc.e
kappa = sc.e / (eps_r * sc.epsilon_0 * 1e-6)          # V um
m_dos = 6 ** (2 / 3) * (m_long * m_trans ** 2) ** (1 / 3)
N_c = 2 * (2 * np.pi * m_dos * sc.m_e * sc.k * T / sc.h ** 2) ** 1.5 * 1e-18
v_th = np.sqrt(3 * sc.k * T / (m_cond * sc.m_e))      # m/s
n1 = N_c * np.exp(-E_trap / kT)
e_n = sigma_cm2 * 1e-4 * v_th * n1 * 1e18             # 1/s
n_b = brentq(lambda n: N_D - N_T * n / (n + n1) - n, 1.0, N_D)
n_s = N_D - N_T
assert abs(n_b / n_s - 1) < 1e-4   # the level is full in the neutral bulk
E_cF = kT * np.log(N_c / n_b)
delta_E = E_trap - E_cF
U_pulse = barrier - E_cF           # band bending at zero applied bias


def step_edges(shift):
    """lam, x1, xp, pulse width; shift=0: depletion approximation,
    shift=kT: bending corrected for the thermal electron tail."""
    lam = np.sqrt(2 * (delta_E - shift) / (kappa * n_s))
    total = 2 * (U_pulse - shift) / kappa
    wp = brentq(lambda w: n_s * w * w + N_T * (w - lam) ** 2 - total,
                lam, 20.0)
    return lam, W - lam, wp - lam, wp


lam, x1, xp, wp = step_edges(0.0)
lamT, x1T, xpT, wpT = step_edges(kT)
assert 0 < xp < x1
dU = kappa * N_T * (x1 ** 2 - xp ** 2) / 2
U_start = kappa * (n_s * W ** 2 + N_T * xp ** 2) / 2
U_end = U_start + dU

# ------- frozen traps: dQ/dV from the charge integrals equals eps/W --------


def frozen_rho(x):
    return n_s * (1 + 0.2 * x) + N_T * 0.6 / (1 + np.exp((x - 3.0) / 0.1))


dw = 1e-3
dQ = quad(frozen_rho, W - dw, W + dw)[0]
dV = kappa * quad(lambda x: x * frozen_rho(x), W - dw, W + dw)[0]
cap_ratio = dQ / dV * kappa * W
assert abs(cap_ratio - 1) < 1e-5

# ------- depletion model marched in time, crossing found at every step -----


def march_depletion(net, trap, x_in, dtau=0.02, steps=200):
    x = np.linspace(0, W, 4001)
    h = x[1]
    f = (x >= x_in).astype(float)

    def bending(occ):
        rho = net(x) + trap(x) * (1 - occ)
        force = cumulative_trapezoid(rho[::-1], dx=h, initial=0)
        return kappa * cumulative_trapezoid(force, dx=h, initial=0)[::-1]

    U = bending(f)
    history, crossings = [U[0]], [np.sum(U > delta_E)]
    for _ in range(steps):
        f = np.where(U > delta_E, f * (1 - dtau / 2) / (1 + dtau / 2), 1.0)
        U = bending(f)
        history.append(U[0])
        crossings.append(np.sum(U > delta_E))
    final = bending(np.where(U > delta_E, 0.0, 1.0))[0]
    history = np.array(history)
    signal = (final - history) / (final - history[0])
    tau = dtau * np.arange(steps + 1)
    return (np.max(abs(signal - np.exp(-tau))), final - history[0],
            np.ptp(crossings))


worst_step = 0.0
for ratio in (0.1, 1.0, 3.0, 10.0):
    dev, amp, moved = march_depletion(lambda x: n_s + 0 * x,
                                      lambda x: ratio * n_s + 0 * x, xp)
    expected = kappa * ratio * n_s * (x1 ** 2 - xp ** 2) / 2
    assert moved == 0 and dev < 1e-4           # time-step error only
    assert abs(amp / expected - 1) < 3e-3      # one grid cell at each edge
    worst_step = max(worst_step, dev)
dev_graded, _, moved = march_depletion(lambda x: n_s * (1 + 0.5 * x / W),
                                       lambda x: n_s * (3 - 2 * x / W), 0.5)
assert moved == 0 and dev_graded < 1e-4

# ------- full model: mobile electrons, capture and emission everywhere -----
M = 1400
grid = np.linspace(0, 7.0, M + 1)
h = grid[1]
L2 = kT / (kappa * n_b)            # Debye length squared
k_h = h * h / L2
r1 = n1 / n_b


def poisson(us, f, u):
    """Bending u (in kT) for frozen f; also eps/C from linear response."""
    u = u.copy()
    u[0], u[-1] = us, 0.0
    fixed = ((N_D - N_T * f) / n_b)[1:-1]
    ab = np.ones((3, M - 1))
    for _ in range(300):
        mobile = np.exp(-u[1:-1])
        res = u[:-2] - 2 * u[1:-1] + u[2:] - k_h * (fixed - mobile)
        ab[1] = -2 - k_h * mobile
        new = np.maximum(u[1:-1] + solve_banded((1, 1), ab, -res), -1.0)
        change = np.max(abs(new - u[1:-1]))
        u[1:-1] = new
        if change < 1e-6:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    ab[1] = -2 - k_h * np.exp(-u[1:-1])
    rhs = np.zeros(M - 1)
    rhs[0] = -1.0
    response = solve_banded((1, 1), ab, rhs)
    return u, h / (1 - response[0])


def solve_mode(f, u, width):
    """width given: adjust bias to hold capacitance; None: hold bias."""
    if width is None:
        return poisson(u[0], f, u)
    us = u[0]
    for _ in range(60):
        u, w = poisson(us, f, u)
        if abs(w - width) < 1e-6:
            return u, w
        us += (width - w) * width / L2
    raise RuntimeError("feedback did not converge")


def steady(f, u, width):
    for _ in range(150):
        u, w = solve_mode(f, u, width)
        target = 1 / (1 + r1 * np.exp(u))
        gap = np.max(abs(target - f))
        if gap < 1e-6:
            return f, u, w
        f = 0.5 * (f + target)
    raise RuntimeError("steady state did not converge")


def march_full(f, u, width, dtau, steps):
    u, w = solve_mode(f, u, width)
    bend, widths = [u[0] * kT], [w]
    for _ in range(steps):
        s = np.exp(-u) / r1
        f_inf = s / (1 + s)
        f = f_inf + (f - f_inf) * np.exp(-(1 + s) * dtau)
        u, w = solve_mode(f, u, width)
        bend.append(u[0] * kT)
        widths.append(w)
    return f, u, np.array(bend), np.array(widths)


def crossing(u):
    return np.interp(np.log(r1), -u, grid)     # place where n = n1


guess = U_pulse / kT * np.clip(1 - grid / wp, 0, None) ** 2
f0, u_p, w_p = steady((grid > xp).astype(float), guess, None)
guess = U_start / kT * np.clip(1 - grid / W, 0, None) ** 2
u0, _ = solve_mode(f0, guess, W)

dtau, steps = 0.02, 200
tau = dtau * np.arange(steps + 1)
f_cc, u_cc, bend, _ = march_full(f0, u0, W, dtau, steps)
_, u_cc_inf, _ = steady(f_cc, u_cc, W)
U_inf = u_cc_inf[0] * kT
S_cc = (U_inf - bend) / (U_inf - bend[0])
_, _, bend2, _ = march_full(f0, u0, W, 2 * dtau, steps // 2)
S_coarse = (U_inf - bend2) / (U_inf - bend2[0])
assert np.max(abs(S_coarse - S_cc[::2])) < 1e-3
dev_cc = np.max(abs(S_cc - np.exp(-tau)))
shift_cc = abs(crossing(u_cc_inf) - crossing(u0))

f_cv, u_cv, _, w_cv = march_full(f0, u0, None, dtau, steps)
_, u_cv_inf, w_cv_inf = steady(f_cv, u_cv, None)
S_cv = (1 / w_cv_inf - 1 / w_cv) / (1 / w_cv_inf - 1 / w_cv[0])
dev_cv = np.max(abs(S_cv - np.exp(-tau)))
shift_cv = abs(crossing(u_cv_inf) - crossing(u0))

# full model against the derived amplitude, edge rule and tail formula
amp_full = U_inf - bend[0]
ampT = kappa * N_T * (x1T ** 2 - xpT ** 2) / 2
assert abs(amp_full / ampT - 1) < 0.01
assert abs(amp_full / dU - 1) < 0.05           # kT neglected beside delta_E
delta_x = kT / (kappa * n_s * lamT)
assert shift_cc < delta_x / 5 and shift_cv > 5 * delta_x


def tail_loss(t):
    integral = quad(lambda s: -np.expm1(-s * t) / (s * (1 + s)), 0, 1)[0]
    integral += quad(lambda s: -np.expm1(-s * t) / (s * (1 + s)),
                     1, np.inf)[0]
    return (2 * delta_x * x1T / (x1T ** 2 - xpT ** 2)
            * np.exp(-t) * integral)


i1 = int(round(1 / dtau))
loss_sim, loss_formula = np.exp(-1) - S_cc[i1], tail_loss(1.0)
# the formula takes the force as uniform over a few delta_x
assert abs(loss_sim / loss_formula - 1) < 0.25
assert dev_cv > 3 * dev_cc

# constant-voltage width law, fast recapture at the retreating edge


def width_cv(t):
    g = 1 - np.exp(-t)
    return brentq(lambda w: n_s * (w * w - W * W)
                  + N_T * g * ((w - lamT) ** 2 - xpT ** 2), lamT + xpT, W)


w_law = np.array([width_cv(t) for t in tau[1:]])
err_width = np.max(abs(w_law / w_cv[1:] - 1))
assert err_width < 0.02                        # law omits recapture delay, edge tail

# ------- field-assisted emission: thermal weight of states in a field ------
hb2m = sc.hbar ** 2 / (m_trans * sc.m_e) / sc.e * 1e12    # eV um^2


def enhancement(F):
    return np.exp(hb2m * F ** 2 / (24 * kT ** 3))


def field(x):                                  # emptied traps, x <= x1
    return kappa * (n_s * (W - x) + N_T * (x1 - x))


F_xp, F_max = field(xp), field(0.0)
theta = (hb2m * F_max ** 2 / 2) ** (1 / 3)
a = theta / kT
weight = sum(quad(lambda z: airy(z)[0] ** 2 * np.exp(a * z), lo, lo + 5,
                  limit=200)[0] for lo in range(-60, 20, 5))
free = np.sqrt(kT / (2 * np.pi * hb2m))
assert abs(weight * F_max / theta / free / enhancement(F_max) - 1) < 1e-5
S_field = quad(lambda x: x * np.exp(-enhancement(field(x))), xp, x1)[0]
S_field /= (x1 ** 2 - xp ** 2) / 2
loss_field = np.exp(-1) - S_field
drift = 0.1 * (E_trap / kT + 2) / T
neutral = 2 * n_b / N_c * np.exp(E_donor / kT)
neutral /= 1 + neutral


def window_rate(S, t_a, t_b):
    ia, ib = int(round(t_a / dtau)), int(round(t_b / dtau))
    return np.log(S[ia] / S[ib]) / (t_b - t_a)


print(f"temperature {T:.0f} K, kT {kT*1e3:.3f} meV, eps_r {eps_r}")
print(f"masses: long {m_long}, trans {m_trans}, cond {m_cond} m_e")
print(f"trap depth {E_trap} eV, cross-section {sigma_cm2:.0e} cm2")
print(f"contact barrier {barrier} eV")
print(f"N_D {N_D*1e12:.2e}, N_T {N_T*1e12:.2e}, N_s {n_s*1e12:.2e} cm-3")
print(f"N_c {N_c*1e12:.3e} cm-3, thermal speed {v_th*100:.3e} cm/s")
print(f"n1 {n1*1e12:.3e} cm-3")
print(f"emission rate {e_n:.2f} 1/s, time constant {1e3/e_n:.2f} ms")
print(f"E_c-E_F {E_cF:.4f} eV, E_F-E_T {delta_E:.4f} eV")
print(f"held width W {W*1e3:.0f} nm, C/A {1e9*sc.e/kappa*1e8/W:.3f} nF/cm2")
print(f"lambda {lam*1e3:.1f} nm, x1 {x1*1e3:.1f} nm")
print(f"zero-bias bending {U_pulse:.4f} eV, width {wp*1e3:.1f} nm")
print(f"x_p {xp*1e3:.1f} nm")
print(f"bending at contact: start {U_start:.4f}, end {U_end:.4f} eV")
print(f"reverse bias: start {U_start-U_pulse:.4f}, "
      f"end {U_end-U_pulse:.4f} V")
print(f"transient amplitude, depletion approximation {dU:.4f} V")
for t in (1, 2, 3):
    print(f"reverse bias at e_n t = {t}: "
          f"{U_end-U_pulse-dU*np.exp(-t):.4f} V")
print(f"frozen-trap capacitance over eps/W {cap_ratio:.7f}")
print(f"depletion march, N_T/N_s 0.1 to 10: max dev {worst_step:.1e}")
print(f"depletion march, graded profiles: max dev {dev_graded:.1e}")
print(f"tail-corrected: lambda {lamT*1e3:.1f} nm, amplitude {ampT:.4f} V")
print(f"full-model amplitude {amp_full:.4f} V")
print(f"edge smearing length delta {delta_x*1e3:.1f} nm")
print(f"full model, constant C: max dev {100*dev_cc:.2f} % of amplitude")
print(f"full model, constant V: max dev {100*dev_cv:.2f} % of amplitude")
print(f"tail loss at e_n t = 1: full {100*loss_sim:.2f} %, "
      f"formula {100*loss_formula:.2f} %")
print(f"crossing shift: constant C {shift_cc*1e3:.2f} nm, "
      f"constant V {shift_cv*1e3:.1f} nm")
for name, S in (("C", S_cc), ("V", S_cv)):
    print(f"constant {name}: rate/e_n over 0-1 {window_rate(S,0,1):.3f}, "
          f"over 2-3 {window_rate(S,2,3):.3f}")
print(f"constant V: final width {w_cv_inf*1e3:.1f} nm")
print(f"constant-V width law: max error {100*err_width:.2f} %")
print(f"final field at x_p {F_xp/100:.4f}, at contact {F_max/100:.4f} MV/cm")
print(f"rough breakdown field {F_break/100:.1f} MV/cm, "
      f"margin factor {F_break/F_max:.0f}")
print(f"final field factor on e_n: x_p {enhancement(F_xp):.4f}, "
      f"x1 {enhancement(field(x1)):.4f}")
print(f"thermal-weight field loss at e_n t = 1: at most {100*loss_field:.2f} %")
print(f"rate change for 0.1 K drift {100*drift:.2f} %")
print(f"neutral shallow donors in bulk, twofold ground state only: {100*neutral:.2f} % "
      f"(depth {E_donor} eV)")
print(f"e_n/(2 pi f) at {f_test/1e6:.0f} MHz: {e_n/(2*np.pi*f_test):.1e}")
print(f"log10 Boltzmann ratio, hole/electron emission "
      f"{-(gap_si-2*E_trap)/kT/np.log(10):.0f} (gap {gap_si} eV)")
print(f"log10 Boltzmann ratio, metal electrons/n1 "
      f"{-(barrier-E_trap)/kT/np.log(10):.0f}")
print("every check passed")
```

Output:

```
temperature 110 K, kT 9.479 meV, eps_r 11.7
masses: long 0.92, trans 0.19, cond 0.26 m_e
trap depth 0.23 eV, cross-section 1e-14 cm2
contact barrier 0.85 eV
N_D 4.00e+14, N_T 2.00e+14, N_s 2.00e+14 cm-3
N_c 6.092e+18 cm-3, thermal speed 1.387e+07 cm/s
n1 1.766e+08 cm-3
emission rate 24.50 1/s, time constant 40.82 ms
E_c-E_F 0.0979 eV, E_F-E_T 0.1321 eV
held width W 4000 nm, C/A 2.590 nF/cm2
lambda 924.3 nm, x1 3075.7 nm
zero-bias bending 0.7521 eV, width 1951.5 nm
x_p 1027.1 nm
bending at contact: start 2.6377, end 3.9376 eV
reverse bias: start 1.8856, end 3.1855 V
transient amplitude, depletion approximation 1.2999 V
reverse bias at e_n t = 1: 2.7073 V
reverse bias at e_n t = 2: 3.0095 V
reverse bias at e_n t = 3: 3.1207 V
frozen-trap capacitance over eps/W 1.0000000
depletion march, N_T/N_s 0.1 to 10: max dev 1.2e-05
depletion march, graded profiles: max dev 1.2e-05
tail-corrected: lambda 890.6 nm, amplitude 1.3284 V
full-model amplitude 1.3318 V
edge smearing length delta 34.4 nm
full model, constant C: max dev 1.22 % of amplitude
full model, constant V: max dev 10.21 % of amplitude
tail loss at e_n t = 1: full 1.05 %, formula 1.08 %
crossing shift: constant C 1.25 nm, constant V 666.7 nm
constant C: rate/e_n over 0-1 1.029, over 2-3 1.007
constant V: rate/e_n over 0-1 1.295, over 2-3 1.126
constant V: final width 3332.0 nm
constant-V width law: max error 0.61 %
final field at x_p 0.0155, at contact 0.0219 MV/cm
rough breakdown field 0.3 MV/cm, margin factor 14
final field factor on e_n: x_p 1.0485, x1 1.0016
thermal-weight field loss at e_n t = 1: at most 0.57 %
rate change for 0.1 K drift 2.39 %
neutral shallow donors in bulk, twofold ground state only: 0.75 % (depth 0.045 eV)
e_n/(2 pi f) at 1 MHz: 3.9e-06
log10 Boltzmann ratio, hole/electron emission -32 (gap 1.16 eV)
log10 Boltzmann ratio, metal electrons/n1 -28
every check passed
```
